# Leading quantum correction to the harmonic hop rate from Hessian traces: verification in Python

```python
# Result under test: the quantum factor Gamma multiplying the classical harmonic
# hop rate is, to leading order in hbar,
#   Gamma = 1 + (beta*hbar)^2/24 * (Tr K_min - Tr K_saddle),
# K = mass-weighted Hessian (s^-2), beta = 1/(kB*T); the saddle trace includes
# the negative eigenvalue -omega_b^2 of the unstable mode.
# Model: oxygen atom at x (along the path) and y (sideways), and one silicon
# neighbour displaced by q. Energies in eV, lengths in nm, times in s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

KB = sc.k / sc.e
HBAR = sc.hbar / sc.e
MASS_UNIT = sc.atomic_mass / (sc.e * 1e18)      # 1 u in eV s^2 / nm^2
M_O, M_SI = 16.0 * MASS_UNIT, 28.0 * MASS_UNIT
MASSES = np.array([M_O, M_O, M_SI])
BARRIER, HOP = 2.5, 0.19
KY_MIN, KY_SADDLE, KY_TIGHT = 5000.0, 3000.0, 9000.0
K_SI, SHIFT = 2000.0, 0.015
T_HOT, T_COOL = 1300.0, 723.0
KAPPA = 2 * np.pi / HOP


def side_stiffness(x, ky_saddle=KY_SADDLE):
    return 0.5 * (KY_MIN + ky_saddle) + 0.5 * (KY_MIN - ky_saddle) * np.cos(KAPPA * x)


def potential(x, y, q, shift=SHIFT, ky_saddle=KY_SADDLE):
    return (0.5 * BARRIER * (1 - np.cos(KAPPA * x))
            + 0.5 * side_stiffness(x, ky_saddle) * y**2
            + 0.5 * K_SI * (q - shift * np.sin(KAPPA * x))**2)


def mass_weighted_hessian(point, **options):
    """Central second differences of the potential, divided by root masses."""
    step = 1e-4
    unit = step * np.eye(3)
    hess = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            for si in (1, -1):
                for sj in (1, -1):
                    r = point + si * unit[i] + sj * unit[j]
                    hess[i, j] += si * sj * potential(*r, **options)
    return hess / (4 * step**2) / np.sqrt(np.outer(MASSES, MASSES))


def mode_factor(lam, t):
    """Quantum over classical factor of a mode; lam = omega^2, t = beta*hbar."""
    z = 0.5 * t * np.sqrt(np.asarray(lam) + 0j)
    return np.real(z / np.sinh(z))


def full_factor(k_min, k_sad, temp):
    t = HBAR / (KB * temp)
    return (np.prod(mode_factor(np.linalg.eigvalsh(k_sad), t))
            / np.prod(mode_factor(np.linalg.eigvalsh(k_min), t)))


def trace_term(k_min, k_sad, temp):
    return (HBAR / (KB * temp))**2 / 24 * np.trace(k_min - k_sad)


def thermal_transmission(pot, slope, half_width, y):
    """Thermally averaged transmission over its classical value, from the
    Schroedinger equation; hbar = mass = omega_b = 1, barrier top at zero,
    y = beta*hbar*omega_b. Above energy 3 the transmission is set to one."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    energy, weights = 3 * nodes, 3 * weights
    n = len(energy)

    def momentum(x):
        p = np.sqrt(2 * (energy - pot(x)))
        return p, -slope(x) / p

    def rhs(x, f):
        return np.concatenate([f[n:], -2 * (energy - pot(x)) * f[:n]])

    p, dp = momentum(half_width)
    psi = p**-0.5 + 0j
    start = np.concatenate([psi, (1j * p - dp / (2 * p)) * psi])
    sol = solve_ivp(rhs, (half_width, -half_width), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, dpsi = sol.y[:n, -1], sol.y[n:, -1]
    p, dp = momentum(-half_width)
    incoming = (dpsi + dp / (2 * p) * psi + 1j * p * psi) / (2j * p) * np.sqrt(p)
    trans = 1 / np.abs(incoming)**2
    return y * np.sum(weights * trans * np.exp(-y * energy)) + np.exp(-3 * y)


# --- Phase-space form of the Boltzmann operator, from oscillator eigenfunctions
def hermite_functions(x, count):
    f = [np.pi**-0.25 * np.exp(-x**2 / 2)]
    f.append(np.sqrt(2) * x * f[0])
    for n in range(1, count - 1):
        f.append(np.sqrt(2 / (n + 1)) * x * f[n] - np.sqrt(n / (n + 1)) * f[n - 1])
    return np.array(f)


b, x0, p0 = 1.3, 0.7, 0.5
s = np.linspace(-24, 24, 4001)
boltz = np.exp(-b * (np.arange(30) + 0.5))
rho = boltz @ (hermite_functions(x0 + s / 2, 30) * hermite_functions(x0 - s / 2, 30))
wigner_sum = np.sum(np.cos(p0 * s) * rho) * (s[1] - s[0])
wigner_formula = np.exp(-2 * np.tanh(b / 2) * (x0**2 + p0**2) / 2) / np.cosh(b / 2)
assert abs(wigner_sum - wigner_formula) < 1e-8

# --- Equations for amplitude A and exponent B, for stable and unstable modes
for lam in (1.0, -1.0):
    sol = solve_ivp(lambda t, f: [-lam * f[1] * f[0] / 4, 1 - lam * f[1]**2 / 4],
                    (0, 1.5), [1.0, 0.0], rtol=1e-10, atol=1e-12)
    amp, expo = sol.y[:, -1]
    assert abs(1.5 * amp / expo - mode_factor(lam, 1.5)) < 1e-7

# --- Coupled pair of oscillators: levels by diagonalization, trace law for Q
pair = np.array([[1.0, 0.3], [0.3, 0.6]])
size = 30
ladder = np.diag(np.sqrt(np.arange(1, size + 2) / 2), 1)
coord = ladder + ladder.T
coord2 = (coord @ coord)[:size, :size]
coord = coord[:size, :size]
one, h1 = np.eye(size), np.diag(np.arange(size) + 0.5)
ham = (np.kron(h1 + 0.5 * (pair[0, 0] - 1) * coord2, one)
       + np.kron(one, h1 + 0.5 * (pair[1, 1] - 1) * coord2)
       + pair[0, 1] * np.kron(coord, coord))
log_ratio = np.log(np.sum(np.exp(-np.linalg.eigvalsh(ham)))
                   * np.sqrt(np.linalg.det(pair)))
series = -np.trace(pair) / 24 + np.trace(pair @ pair) / 2880
assert abs(log_ratio - series) < 2e-5     # next term is about 1e-5

# --- Stationary points and Hessians of the model
minimum, saddle = np.zeros(3), np.array([HOP / 2, 0.0, 0.0])
for point in (minimum, saddle):
    for d in 1e-5 * np.eye(3):
        grad = (potential(*(point + d)) - potential(*(point - d))) / 2e-5
        assert abs(grad) < 1e-6
k_min, k_sad = mass_weighted_hessian(minimum), mass_weighted_hessian(saddle)
lam_min, lam_sad = np.linalg.eigvalsh(k_min), np.linalg.eigvalsh(k_sad)
assert lam_min[0] > 0 and lam_sad[0] < 0 < lam_sad[1]
w_min, w_sad, w_b = np.sqrt(lam_min), np.sqrt(lam_sad[1:]), np.sqrt(-lam_sad[0])
trace_gap = np.trace(k_min - k_sad)
attempt = np.prod(w_min) / np.prod(w_sad) / (2 * np.pi)


# --- Classical rate by quadrature, relative to the harmonic formula
def classical_anharmonic_ratio(temp):
    kt = KB * temp
    _, vec = np.linalg.eigh(k_sad)
    u = vec[:, 0]                           # unstable direction, no y part
    assert abs(u[1]) < 1e-6
    along = np.linspace(-6, 6, 2001) * np.sqrt(kt) / w_sad.min()
    x = HOP / 2 - u[2] * along / np.sqrt(M_O)
    q = u[0] * along / np.sqrt(M_SI)
    plane = np.sum(np.exp(-(potential(x, 0, q) - BARRIER) / kt)
                   * np.sqrt(2 * np.pi * kt * M_O / side_stiffness(x)))
    plane *= along[1] - along[0]
    xs, qs = np.linspace(-HOP / 2, HOP / 2, 1201), np.linspace(-0.08, 0.08, 801)
    xg, qg = np.meshgrid(xs, qs, indexing="ij")
    well = np.sum(np.exp(-potential(xg, 0, qg) / kt)
                  * np.sqrt(2 * np.pi * kt * M_O / side_stiffness(xg)))
    well *= (xs[1] - xs[0]) * (qs[1] - qs[0]) * np.sqrt(M_O * M_SI)
    return np.sqrt(kt / (2 * np.pi)) * plane / well / attempt


assert abs(classical_anharmonic_ratio(130.0) - 1) < 0.01
anharm_classical = classical_anharmonic_ratio(T_HOT)

# --- Main test: level sums and integrated transmission against the trace law
kt_hot = KB * T_HOT
t_hot = HBAR / kt_hot
y_hot = t_hot * w_b
levels = np.arange(400) + 0.5
stable = lambda w: t_hot * w * np.sum(np.exp(-t_hot * w * levels))
barrier_num = thermal_transmission(lambda x: -x**2 / 2, lambda x: -x, 20.0, y_hot)
gamma_num = (barrier_num * np.prod([stable(w) for w in w_sad])
             / np.prod([stable(w) for w in w_min]))
gamma_hot, gamma_cool = (full_factor(k_min, k_sad, T) for T in (T_HOT, T_COOL))
c_hot, c_cool = (trace_term(k_min, k_sad, T) for T in (T_HOT, T_COOL))
assert abs(gamma_num - gamma_hot) < 3e-5
assert abs(gamma_num - 1 - c_hot) < c_hot**2
fourth = -t_hot**4 / 2880 * np.trace(k_min @ k_min - k_sad @ k_sad)
assert abs((np.log(gamma_hot) - c_hot) / fourth - 1) < 0.05
T_LIMIT = 10 * T_HOT
limit_ratio = ((full_factor(k_min, k_sad, T_LIMIT) - 1)
               / trace_term(k_min, k_sad, T_LIMIT))
assert abs(limit_ratio - 1) < 1e-3

# --- Coupling to the neighbour: unstable frequency changes, trace gap does not
k_min0 = mass_weighted_hessian(minimum, shift=0.0)
k_sad0 = mass_weighted_hessian(saddle, shift=0.0)
w_b0 = np.sqrt(-np.linalg.eigvalsh(k_sad0)[0])
assert abs(np.trace(k_min0 - k_sad0) / trace_gap - 1) < 1e-4
assert w_b < 0.95 * w_b0

# --- A tight saddle slows the hop
k_tight = mass_weighted_hessian(saddle, ky_saddle=KY_TIGHT)
gamma_tight, c_tight = full_factor(k_min, k_tight, T_HOT), trace_term(k_min, k_tight, T_HOT)
assert gamma_tight < 1 and c_tight < 0

# --- Zero-point energy put into the barrier with the classical prefactor kept
zero_point_drop = 0.5 * HBAR * (w_min.sum() - w_sad.sum())
naive = np.exp(zero_point_drop / kt_hot)
assert naive - 1 > 3 * (gamma_hot - 1)

# --- Anharmonic quantum correction on the one-dimensional cut (oxygen mass only)
v0 = BARRIER / (HBAR * w_b0)
kap = np.sqrt(2 / v0)
cut_barrier = thermal_transmission(lambda x: -0.5 * v0 * (1 - np.cos(kap * x)),
                                   lambda x: -0.5 * v0 * kap * np.sin(kap * x),
                                   np.pi / kap, t_hot * w_b0)
waves = np.arange(-80, 81)
ham = np.diag((HBAR * KAPPA * waves)**2 / (2 * M_O) + BARRIER / 2)
ham -= BARRIER / 4 * (np.eye(161, k=1) + np.eye(161, k=-1))
q_quantum = np.sum(np.exp(-np.linalg.eigvalsh(ham) / kt_hot))
xs = np.arange(2000) * HOP / 2000
q_classical = (np.sqrt(M_O * kt_hot / (2 * np.pi)) / HBAR * HOP
               * np.mean(np.exp(-potential(xs, 0, SHIFT * np.sin(KAPPA * xs)) / kt_hot)))
cut_exact = cut_barrier / (q_quantum / q_classical)
cut_trace = 1 + 2 * (t_hot * w_b0)**2 / 24
# anharmonic change of the correction is of relative order kT/barrier
assert abs((cut_exact - 1) / (cut_trace - 1) - 1) < 4 * kt_hot / BARRIER

BARRIER_ERROR = 0.05
rate_classical = attempt * np.exp(-BARRIER / kt_hot)
t_diverge = HBAR * w_b / (2 * np.pi * KB)
t_ten = HBAR / KB * np.sqrt(trace_gap / (24 * 0.10))
mev = 1e3 * HBAR

print(f"barrier: {BARRIER:.2f} eV; hop length: {HOP:.3f} nm")
print(f"masses O, Si: {M_O/MASS_UNIT:.0f}, {M_SI/MASS_UNIT:.0f} u")
print(f"sideways stiffness, minimum: {KY_MIN:.0f} eV/nm^2")
print(f"sideways stiffness, saddle: {KY_SADDLE:.0f} eV/nm^2")
print(f"neighbour stiffness: {K_SI:.0f} eV/nm^2; shift amplitude: {SHIFT:.3f} nm")
print(f"path curvature magnitude BARRIER*kappa^2/2: {BARRIER*KAPPA**2/2:.1f} eV/nm^2")
print(f"temperatures, hot and cool: {T_HOT:.0f}, {T_COOL:.0f} K")
print(f"kT at hot: {kt_hot:.5f} eV; beta*hbar at hot: {t_hot:.4e} s")
print("mode energies at minimum:", " ".join(f"{v:.2f}" for v in mev * w_min), "meV")
print("stable mode energies at saddle:", " ".join(f"{v:.2f}" for v in mev * w_sad), "meV")
print(f"unstable mode hbar*omega_b: {mev*w_b:.2f} meV")
print(f"the same without neighbour coupling: {mev*w_b0:.2f} meV")
print(f"Tr K_min: {np.trace(k_min):.4e} s^-2")
print(f"Tr K_saddle: {np.trace(k_sad):.4e} s^-2")
print(f"trace difference: {trace_gap:.4e} s^-2")
print(f"trace difference without coupling: {np.trace(k_min0-k_sad0):.4e} s^-2")
print(f"classical prefactor: {attempt:.4e} s^-1")
print(f"classical rate at hot: {rate_classical:.4e} s^-1")
print(f"rate with full harmonic factor at hot: {rate_classical*gamma_hot:.4e} s^-1")
print(f"trace correction at hot: {c_hot:.5f} (dimensionless)")
print(f"full harmonic factor at hot: {gamma_hot:.5f} (dimensionless)")
print(f"same from level sums and transmission: {gamma_num:.5f} (dimensionless)")
print(f"fourth-order term of ln Gamma at hot: {fourth:.3e} (dimensionless)")
print(f"unstable-mode part omega_b^2 term at hot: {y_hot**2/24:.5f} (dimensionless)")
print(f"trace correction at cool: {c_cool:.5f} (dimensionless)")
print(f"full harmonic factor at cool: {gamma_cool:.5f} (dimensionless)")
print(f"exp(trace correction) at cool: {np.exp(c_cool):.5f} (dimensionless)")
print(f"(Gamma-1)/trace correction at {T_LIMIT:.0f} K: {limit_ratio:.6f} (dimensionless)")
print(f"tight saddle sideways stiffness: {KY_TIGHT:.0f} eV/nm^2")
print(f"tight saddle trace correction at hot: {c_tight:.5f} (dimensionless)")
print(f"tight saddle full factor at hot: {gamma_tight:.5f} (dimensionless)")
print(f"zero-point lowering of barrier: {1e3*zero_point_drop:.2f} meV")
print(f"factor if put in exponent only, hot: {naive:.4f} (dimensionless)")
print(f"classical anharmonic/harmonic rate, hot: {anharm_classical:.5f} (dimensionless)")
print(f"1D cut, anharmonic quantum factor, hot: {cut_exact:.5f} (dimensionless)")
print(f"1D cut, trace law, hot: {cut_trace:.5f} (dimensionless)")
print(f"harmonic barrier factor diverges at: {t_diverge:.1f} K")
print(f"trace correction reaches 0.10 at: {t_ten:.0f} K")
print(f"rate factor for {BARRIER_ERROR:.2f} eV barrier error, hot: "
      f"{np.exp(BARRIER_ERROR/kt_hot):.3f} (dimensionless)")
print("all assertions hold")
```

Output:

```
barrier: 2.50 eV; hop length: 0.190 nm
masses O, Si: 16, 28 u
sideways stiffness, minimum: 5000 eV/nm^2
sideways stiffness, saddle: 3000 eV/nm^2
neighbour stiffness: 2000 eV/nm^2; shift amplitude: 0.015 nm
path curvature magnitude BARRIER*kappa^2/2: 1367.0 eV/nm^2
temperatures, hot and cool: 1300, 723 K
kT at hot: 0.11203 eV; beta*hbar at hot: 5.8756e-15 s
mode energies at minimum: 41.84 78.06 114.29 meV
stable mode energies at saddle: 60.29 88.53 meV
unstable mode hbar*omega_b: 54.17 meV
the same without neighbour coupling: 59.76 meV
Tr K_min: 4.8254e+28 s^-2
Tr K_saddle: 1.9707e+28 s^-2
trace difference: 2.8547e+28 s^-2
trace difference without coupling: 2.8547e+28 s^-2
classical prefactor: 1.6909e+13 s^-1
classical rate at hot: 3.4375e+03 s^-1
rate with full harmonic factor at hot: 3.5806e+03 s^-1
trace correction at hot: 0.04106 (dimensionless)
full harmonic factor at hot: 1.04163 (dimensionless)
same from level sums and transmission: 1.04163 (dimensionless)
fourth-order term of ln Gamma at hot: -2.813e-04 (dimensionless)
unstable-mode part omega_b^2 term at hot: 0.00974 (dimensionless)
trace correction at cool: 0.13276 (dimensionless)
full harmonic factor at cool: 1.13882 (dimensionless)
exp(trace correction) at cool: 1.14197 (dimensionless)
(Gamma-1)/trace correction at 13000 K: 1.000137 (dimensionless)
tight saddle sideways stiffness: 9000 eV/nm^2
tight saddle trace correction at hot: -0.01098 (dimensionless)
tight saddle full factor at hot: 0.98984 (dimensionless)
zero-point lowering of barrier: 42.68 meV
factor if put in exponent only, hot: 1.4638 (dimensionless)
classical anharmonic/harmonic rate, hot: 0.98372 (dimensionless)
1D cut, anharmonic quantum factor, hot: 1.02370 (dimensionless)
1D cut, trace law, hot: 1.02371 (dimensionless)
harmonic barrier factor diverges at: 100.0 K
trace correction reaches 0.10 at: 833 K
rate factor for 0.05 eV barrier error, hot: 1.563 (dimensionless)
all assertions hold
```
